# Strain from 90 Degree Switching Compared with Intrinsic Piezoelectric Strain

**Question.** A tetragonal ferroelectric crystal has a spontaneous strain difference of one percent between its long and short axes, and an intrinsic piezoelectric coefficient $d_{33}=100$ pm/V. How does the strain available from complete 90 degree switching compare with the intrinsic strain in a field of 1 MV/m, how does the comparison scale, and when can the larger strain be obtained?

**Answer.** Switching offers about one hundred times more strain: 1 % against 0.01 %. The first figure belongs to a mechanically free crystal that starts entirely in domains polarized perpendicular to the field axis and ends entirely in domains polarized along it. It is the strain of a completed conversion, and a field of 1 MV/m does not guarantee that conversion.

### The two strains

Let axis 3 be the field axis. In an $a$ domain the spontaneous polarization $P_s$ lies along axis 1, and in a $c$ domain along axis 3. Strains are small and measured from the cubic cell. Without stress, electrostriction gives

$$S_{33}=Q_{11}P_3^2+Q_{12}(P_1^2+P_2^2).$$

The $a$ domain therefore has $S_{33}=Q_{12}P_s^2$ and the $c$ domain has $S_{33}=Q_{11}P_s^2$. Conversion of $a$ into $c$ changes the strain by

$$S_0=(Q_{11}-Q_{12})P_s^2 .$$

This is nearly the tetragonal distortion of the cell. With cell edges proportional to $1+Q_{11}P_s^2$ and $1+Q_{12}P_s^2$,

$$\frac ca-1=\frac{1+Q_{11}P_s^2}{1+Q_{12}P_s^2}-1=\frac{S_0}{1+Q_{12}P_s^2}.$$

For the intrinsic effect, take a crystal already in the $c$ state. A field $E$ along its polarization changes $P_3$ to $P_s+\varepsilon E$ at leading order, where $\varepsilon=dP_3/dE_3$ at constant stress. Then

$$S_{33}-Q_{11}P_s^2=Q_{11}(P_3^2-P_s^2)\approx2Q_{11}P_s\varepsilon E ,$$

to first order in the field.

The factor multiplying $E$ is the piezoelectric coefficient:

$$d_{33}=2Q_{11}P_s\varepsilon,\qquad S_{\rm int}=d_{33}E .$$

With the given values, $S_{\rm int}=(100\times10^{-12}\ \text{m/V})(10^6\ \text{V/m})=10^{-4}$, or 0.01 %.

### Why the ratio is large

Dividing the two results gives

$$\frac{S_0}{S_{\rm int}}=\frac{(Q_{11}-Q_{12})P_s^2}{2Q_{11}P_s\varepsilon E}
=\left(1-\frac{Q_{12}}{Q_{11}}\right)\frac{P_s}{2\varepsilon E}.$$

Switching redirects the whole of $P_s$, whereas the intrinsic effect changes its length by the small amount $\varepsilon E$.

To put numbers to this, choose the round model values $P_s=0.25$ C/m² and $Q_{12}/Q_{11}=-1/3$. Then $Q_{11}-Q_{12}=0.01/0.25^2=0.16$ m⁴/C². Since this difference equals $\tfrac43Q_{11}$, we have $Q_{11}=0.12$ and $Q_{12}=-0.04$ m⁴/C². The given $d_{33}$ fixes

$$\varepsilon=\frac{d_{33}}{2Q_{11}P_s}=\frac{10^{-10}}{2(0.12)(0.25)}=1.667\times10^{-9}\ \text{F/m},$$

which is a susceptibility of about 188. The induced polarization is $\varepsilon E=1.667\times10^{-3}$ C/m², or 0.67 % of $P_s$. The ratio is

$$\frac43\,\frac{0.25}{2(1.667\times10^{-3})}=100 .$$

At fixed $S_0$ and $d_{33}$ the ratio falls as $1/E$, because the intrinsic strain grows with the field while the completed switching strain does not. The quotient $S_0/E=10\,000$ pm/V is thus not a piezoelectric coefficient: it depends on the field chosen for the division.

Partial switching matters too. If a fraction $f$ of the volume converts from $a$ to $c$, and elastic misfit between domains is neglected, the mean strain changes by $fS_0$. This equals $d_{33}E$ when

$$f=\frac{d_{33}E}{S_0}=\frac{10^{-4}}{10^{-2}}=1\,\% .$$

In a crystal that is almost entirely $c$, converting a remaining one percent of $a$ domains would about double the strain at 1 MV/m. Conversely, a free crystal that starts with equal volumes polarized along the three axes has two thirds of its volume left to convert, and can gain $\tfrac23S_0$.

### How far the linear estimate holds

A fourth-order Landau model shows where linearity ends. At constant stress, with polarization along axis 3, its energy density is

$$G=-\tfrac12\beta P_s^2P^2+\tfrac14\beta P^4-EP .$$

Setting $dG/dP=0$ gives

$$\beta P(P^2-P_s^2)=E .$$

Differentiating the left side at $P=P_s$ gives $1/\varepsilon=2\beta P_s^2$, so $\beta=1/(2\varepsilon P_s^2)$. The intrinsic strain in this model is

$$S_{\rm int}=Q_{11}(P^2-P_s^2)=\frac{Q_{11}E}{\beta P}
=2Q_{11}\varepsilon P_s^2\frac EP=d_{33}E\,\frac{P_s}{P}.$$

At 1 MV/m, $P/P_s=1.0066$, and the strain is 0.00993 % instead of 0.01000 %. The ratio becomes 100.7, so within this fourth-order model the linear estimate is good to better than one percent. Higher-order terms in the energy change the size of this correction.

How large a field would produce the full $S_0$ intrinsically? Linear extrapolation gives $S_0/d_{33}=100$ MV/m. In the Landau model, $Q_{11}(P^2-P_s^2)=S_0$ requires

$$P^2=P_s^2+\left(1-\frac{Q_{12}}{Q_{11}}\right)P_s^2,
\qquad \frac P{P_s}=\sqrt{2-\frac{Q_{12}}{Q_{11}}},$$

and hence, from $S_{\rm int}=d_{33}EP_s/P$,

$$E=\frac{S_0}{d_{33}}\sqrt{2-\frac{Q_{12}}{Q_{11}}}\approx153\ \text{MV/m}.$$

This is an extrapolation of the fourth-order model, not an operating field. Terms of higher order in $P$, which matter at such large polarization, can raise the value several-fold, and fields of this size exceed the breakdown strength of bulk ferroelectrics.

The model also gives a second limit. Inserting $\varepsilon=1/(2\beta P_s^2)$ into the linear ratio yields

$$\frac{S_0}{S_{\rm int}}=\left(1-\frac{Q_{12}}{Q_{11}}\right)\frac{\beta P_s^3}{E}.$$

If $P_s$ decreases towards a continuous transition at fixed $\beta$, $Q_{11}$ and $Q_{12}$, the switching strain falls as $P_s^2$, while $d_{33}=Q_{11}/(\beta P_s)$ grows. The advantage of switching shrinks as $P_s^3$. The linear formula itself requires $\varepsilon E\ll P_s$, that is $E\ll2\beta P_s^3$, and fails close enough to the transition at any fixed field.

### Can the field drive the conversion?

Add a compressive stress of magnitude $\sigma$ along axis 3. It contributes $+\sigma S_{33}$ to the energy density, because it opposes extension. The purely elastic energy is taken equal in both domain states and cancels. With the polarization fixed at $P_s$, the remaining terms are $-P_sE+\sigma Q_{11}P_s^2$ for $c$ and $\sigma Q_{12}P_s^2$ for $a$. Thus

$$G_c-G_a=-P_sE+\sigma S_0 .$$

Without stress, the field favours $c$ by $P_sE=2.5\times10^5$ J/m³. The two states balance at

$$\sigma=\frac{P_sE}{S_0}=\frac{2.5\times10^5}{0.01}\ \text{Pa}=25\ \text{MPa}.$$

The $a$ domain also responds to the field. To include this, extend the Landau energy to three components by giving each the same quadratic and quartic terms and adding $\tfrac12g\beta(P_1^2P_2^2+P_2^2P_3^2+P_3^2P_1^2)$, with $g=5/3$. At $\sigma=0$ and $P_2=0$, the conditions for an $a$ domain are

$$P_1^2=P_s^2-gP_3^2,\qquad
\beta P_3(-P_s^2+P_3^2+gP_1^2)=E .$$

At leading order the second gives $P_3=\varepsilon_aE$, with

$$\varepsilon_a=\frac1{\beta(g-1)P_s^2}=\frac{2\varepsilon}{g-1}=5\times10^{-9}\ \text{F/m}.$$

Its strain change along axis 3 is quadratic in the field:

$$Q_{11}P_3^2+Q_{12}(P_1^2-P_s^2)=(Q_{11}-gQ_{12})(\varepsilon_aE)^2 .$$

For $g=5/3$ this is 0.00047 %, about one twentieth of the intrinsic strain of the $c$ domain. The smallness comes from the chosen $g$, which gives a transverse susceptibility of about 565, and the strain grows roughly as $\varepsilon_a^2$. A transverse susceptibility of 3600, of the size found in BaTiO₃ at room temperature, corresponds to $g\approx1.10$; the formula then gives about 0.017 %, more than the intrinsic strain of the $c$ domain, though still far below $S_0$. The same parameter sets how long the $a$ state survives. Eliminating $P_1$ gives $\beta P_3[(g-1)P_s^2-(g^2-1)P_3^2]=E$, whose left side is largest at $P_3^2=P_s^2/[3(g+1)]$, so the $a$ minimum disappears at $E=2(g-1)\beta P_s^3/[3\sqrt{3(g+1)}]$. This is about 12 MV/m for $g=5/3$ and about 2 MV/m for $g\approx1.10$. Going from $a$ without field to $c$ in the field gives 1.01 % in total.

The transverse polarization lowers the energy of the $a$ domain by $\tfrac12\varepsilon_aE^2=2500$ J/m³, one percent of $P_sE$. This reduces the balancing stress to about 24.75 MPa. Stress and field also change the length of the polarization in each domain. Near balance, the effective fields along the polarization are

$$E-2\sigma Q_{11}P_s\approx-0.5\ \text{MV/m}\ (c),\qquad
-2\sigma Q_{12}P_s\approx+0.5\ \text{MV/m}\ (a).$$

Each lowers the energy by $\tfrac12\varepsilon$ times its square, so for the chosen $Q_{12}/Q_{11}$ these corrections cancel at this order. Numerical minimization of the full model with $g=5/3$ gives 24.76 MPa. The correction grows with $\varepsilon_a$ and reaches several percent for a transverse susceptibility of a few thousand.

A lower energy does not ensure that domain walls move. Suppose, as the simplest description of pinning, that conversion in either direction needs an energy gain greater than $w$ per unit volume. Under constant compression, switching forward with the field on and back with it off requires

$$P_sE-\sigma S_0>w,\qquad \sigma S_0>w .$$

Adding these inequalities gives $P_sE>2w$. In this model, if the field acts only along axis 3 and is switched on and off without changing sign, a repeatable switching strain therefore needs both a restoring stress and a sufficient field. If $\sigma=0$, the two states have equal energy after the field is removed, and nothing in this model drives the crystal back. Reversing the polarization by 180 degrees gives no lasting strain: $S_{33}$ depends on $P_3^2$, so with the field off the strain is the same before and after a completed reversal. It can change while the field is on, because the field alters the length of the polarization and because the reversal may pass through $a$ domains.

### What changes in a ceramic

In a randomly oriented ceramic, few grains have a crystal axis along the field. Let $n_i$ be the components of the field direction in the axes of one grain. A variant polarized along crystal axis $k$ has strain along the field

$$Q_{12}P_s^2+S_0n_k^2 .$$

Start with equal amounts of the three variants, for which the mean of $n_k^2$ is $1/3$. Then convert each grain to the variant whose axis lies closest to the field. If the grains strain freely and independently, the gain is $S_0(\langle m\rangle-\tfrac13)$, where $m=\max_i n_i^2$.

To find $\langle m\rangle$, project the sphere of directions onto the six faces of a cube. On the face $(u,v,1)$, with $r^2=u^2+v^2$, we have $m=1/(1+r^2)$ and solid angle $du\,dv/(1+r^2)^{3/2}$. Therefore

$$\langle m\rangle=\frac6{4\pi}I,\qquad
I=\int_{-1}^{1}\!\int_{-1}^{1}\frac{du\,dv}{(1+r^2)^{5/2}} .$$

The integrand is the divergence of the radial plane field with component $F_r=[1-(1+r^2)^{-3/2}]/(3r)$, since $r^{-1}d(rF_r)/dr=(1+r^2)^{-5/2}$. This field is regular at the origin. Its flux through the four equal sides of the square gives

$$I=\frac43\int_{-1}^{1}\frac{1-(2+v^2)^{-3/2}}{1+v^2}\,dv
=\frac43\left(\frac\pi2-J\right).$$

Using $1/[(1+v^2)(2+v^2)]=1/(1+v^2)-1/(2+v^2)$,

$$J=\int_{-1}^{1}\left[\frac1{(1+v^2)\sqrt{2+v^2}}-\frac1{(2+v^2)^{3/2}}\right]dv .$$

The two terms have antiderivatives $\arctan(v/\sqrt{2+v^2})$ and $v/(2\sqrt{2+v^2})$, so $J=\pi/3-1/\sqrt3$. Hence

$$\langle m\rangle=\frac2\pi\left(\frac\pi6+\frac1{\sqrt3}\right)=\frac13+\frac2{\sqrt3\,\pi}\approx0.701 .$$

The ceramic switching strain is $2S_0/(\sqrt3\,\pi)\approx0.37\,S_0$, or 0.37 %. A direct numerical average over orientations gives the same factor. If the ceramic itself has an intrinsic $d_{33}$ of 100 pm/V along the field, the ratio at 1 MV/m is about 37 instead of 100. Elastic constraint between grains is absent from this estimate.

The numerical output below lists the values for the crystal and the ceramic.

## Calculated quantities

```
INPUTS
spontaneous polarization Ps = 0.250 C/m^2
spontaneous strain difference S0 = 1.000 percent
ratio Q12/Q11 = -0.3333
d33 = 100.0 pm/V
field E = 1.00 MV/m
cross coupling ratio g = 1.6667
DERIVED COEFFICIENTS
Q11 = 0.1200 m^4/C^2
Q12 = -0.0400 m^4/C^2
eps of c state = 1.6667e-09 F/m
eps/epsilon_0 = 188.2
transverse eps_a = 5.0000e-09 F/m
Landau beta = 4.8000e+09 V m^5/C^3
c/a - 1 = 1.0025 percent
STRAINS
switching strain from wells = 1.0000 percent
intrinsic strain d33*E = 0.01000 percent
intrinsic strain, Landau = 0.00993 percent
d33 from finite difference = 100.000 pm/V
induced polarization eps*E = 1.6667e-03 C/m^2
eps*E/Ps = 0.667 percent
P/Ps of c state in field = 1.00660
a-domain strain in field = 0.000468 percent
a-domain strain, formula = 0.000467 percent
a without field to c in field = 1.0099 percent
COMPARISON
ratio, linear formula = 100.00
ratio, Landau wells = 100.66
switched fraction matching d33*E = 1.000 percent
S0/E, not a d33 = 10000 pm/V
field for intrinsic S0, linear = 100.0 MV/m
field for intrinsic S0, Landau = 152.8 MV/m
BREAK-EVEN COMPRESSION
electric energy gain Ps*E = 2.5000e+05 J/m^3
stress Ps*E/S0 = 25.00 MPa
stress from Landau wells = 24.76 MPa
CERAMIC WITH INDEPENDENT GRAINS
mean of largest squared cosine = 0.7009
factor 2/(sqrt(3)*pi) = 0.3676
factor from grain average = 0.3676
ceramic switching strain = 0.3676 percent
ceramic ratio to d33*E = 36.76
```
